# Energy Error versus Energy Variance: Slope, Extrapolation and Its Bias: a numerical check

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
# Energy-variance extrapolation.
# psi = sqrt(1-w)|0> + sqrt(w)|chi>, H|0> = E0|0>, <0|chi> = 0, mu_k = <chi|(H-E0)^k|chi>,
# dE = <H> - E0, var = <(H-<H>)^2>, omega = mu2/mu1 (energy-weighted mean excitation energy).
# Under test: dE = w mu1; var = dE (omega - dE); limiting slope dE/var = 1/omega (not 1/mu1);
# Temple bound; bias of the two-point chord; cubic term for a drifting chi; size scaling;
# selected-CI example on linear H8 / STO-3G against full CI.
import numpy as np
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, fci
from pyscf.fci import cistring

HA = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(7)

def energy_variance(H, v):
    v = v / np.linalg.norm(v)
    Hv = H @ v
    e = v @ Hv
    r = Hv - e * v
    return e, r @ r

def error_moments(H, v, v0, e0):
    v = v / np.linalg.norm(v)
    chi = v - (v0 @ v) * v0
    w = chi @ chi
    chi = chi / np.sqrt(w)
    g = H @ chi - e0 * chi
    return w, chi @ g, g @ g

def chord(ea, xa, eb, xb):
    return eb - xb * (ea - eb) / (xa - xb)

def parabola_root(ea, xa, eb, xb):
    u = ea - eb                       # energies measured from eb
    m = (xa + u * u - xb) / u
    return eb + 0.5 * (m - np.sqrt(m * m + 4 * xb))

# ---------- model: levels 0..11 eV hidden by a random rotation ----------
lev = np.arange(12.0)
Q = np.linalg.qr(rng.standard_normal((12, 12)))[0]
Hm = Q @ np.diag(lev) @ Q.T
amp = np.zeros(12); amp[1:] = 1 / lev[1:]; amp /= np.linalg.norm(amp)
mu1, mu2 = amp**2 @ lev, amp**2 @ lev**2
om = mu2 / mu1
chi0, chi1, gs = Q @ amp, Q[:, 11], Q[:, 0]
fixed = lambda th, chi=chi0, t0=gs: energy_variance(Hm, np.cos(th) * t0 + np.sin(th) * chi)
for th in (0.03, 0.3, 0.9, 1.4):
    d, x = fixed(th)
    assert abs(d - np.sin(th)**2 * mu1) < 1e-12 and abs(x - d * (om - d)) < 1e-11
d, x = fixed(1e-3)
slope = d / x
assert abs(slope * om - 1) < 1e-5 and abs(slope * mu1 - 1) > 0.3
d, x = fixed(1e-3, Q[:, 3])                       # eigenstate as error state
assert abs(d / x * 3 - 1) < 1e-5
d, x = fixed(0.05)                                # series, third term
assert abs((d - x / om - x**2 / om**3) / (2 * x**3 / om**5) - 1) < 0.01
res = Hm @ (np.cos(0.4) * gs + np.sin(0.4) * chi0)   # residual (H-E0)psi, E0 = 0
wv, U = eigh(Hm)
p = (U.T @ res)[1:]**2
assert abs(p @ (1 / wv[1:]) / p.sum() - 1 / om) < 1e-12
d, x = fixed(0.5, Q[:, 1])                        # Temple bound saturated
assert abs(d - x / (1 - d)) < 1e-12
e, x = fixed(1e-3, (Q[:, 2] + Q[:, 6]) / np.sqrt(2), Q[:, 5])   # excited target
slope_exc = (e - 5) / x
assert abs(slope_exc - ((-3 + 1) / 2) / ((9 + 1) / 2)) < 1e-5
e, x = fixed(0.2, (Q[:, 4] + Q[:, 6]) / np.sqrt(2), Q[:, 5])
assert abs(e - 5) < 1e-12 and x > 0.03
(da, xa), (db, xb) = fixed(0.4), fixed(0.2)
icpt = np.polyfit([xa, xb], [da, db], 1)[1]
assert abs(icpt + da * db / (om - da - db)) < 1e-11 and abs(icpt - chord(da, xa, db, xb)) < 1e-11
assert abs(parabola_root(da, xa, db, xb)) < 1e-11
nu1, nu2 = amp[11] * 11, amp[11] * 121            # drifting error state
c3 = 2 * (nu1 * mu2 - nu2 * mu1) / mu2**2.5
drift = lambda t: energy_variance(Hm, gs + t * chi0 + t * t * chi1)
cub = lambda t: (drift(t)[0] - drift(t)[1] / om) / drift(t)[1]**1.5
c3num = 2 * cub(1e-3) - cub(2e-3)
assert abs(c3num / c3 - 1) < 2e-3
(ea, ya), (eb, yb) = drift(5e-4), drift(2.5e-4)
assert abs(chord(ea, ya, eb, yb) / (-c3 * ya * yb / (ya**0.5 + yb**0.5)) - 1) < 0.02
v = np.cos(0.4) * gs + np.sin(0.4) * chi0         # three non-interacting copies
I = np.eye(12)
H3 = np.kron(np.kron(Hm, I), I) + np.kron(np.kron(I, Hm), I) + np.kron(np.kron(I, I), Hm)
v3, g3 = np.kron(np.kron(v, v), v), np.kron(np.kron(gs, gs), gs)
d3, x3 = energy_variance(H3, v3)
w3, a1, a2 = error_moments(H3, v3, g3, 0.0)
assert abs(d3 - 3 * da) < 1e-10 and abs(x3 - 3 * xa) < 1e-10
assert abs(1 - w3 - np.cos(0.4)**6) < 1e-12 and abs(a2 / a1 - om - 2 * da) < 1e-10
V = rng.uniform(0.5, 1.5, (12, 12)); V = 0.5 * (V + V.T); np.fill_diagonal(V, 0)
Hw = np.diag(lev) + 1e-3 * V                      # weak coupling: PT2 becomes exact
ei, ci = eigh(Hw[:3, :3])
r = Hw[3:, :3] @ ci[:, 0]
assert abs(-(r**2 / (ei[0] - lev[3:])).sum() / (ei[0] - eigh(Hw)[0][0]) - 1) < 0.02
print("MODEL: levels 0..11 eV, chi0 amplitudes ~ 1/n, chi1 = |11>")
print(f"mu1 = {mu1:.4f} eV, mu2 = {mu2:.4f} eV^2, omega = {om:.4f} eV")
print(f"slope at theta=0.001: {slope:.5f} 1/eV; 1/omega = {1/om:.5f} 1/eV; 1/mu1 = {1/mu1:.5f} 1/eV")
print(f"target level 5, chi=(|2>+|6>)/sqrt2: slope = {slope_exc:.5f} 1/eV")
print(f"theta=0.4: dE = {da:.5f} eV, var = {xa:.5f} eV^2")
print(f"theta=0.2: dE = {db:.5f} eV, var = {xb:.5f} eV^2")
print(f"chord error, fixed chi = {icpt:.5f} eV")
print(f"nu1 = {nu1:.4f} eV, nu2 = {nu2:.4f} eV^2")
print(f"cubic coefficient: formula {c3:.5f} 1/eV^2, numerical {c3num:.5f} 1/eV^2")
print(f"3 copies, theta=0.4: overlap^2 = {1-w3:.4f}, omega_3 = {a2/a1:.4f} eV")
print(f"var/dE: one copy {xa/da:.4f} eV, three copies {x3/d3:.4f} eV")

# ---------- linear H8, STO-3G, selected CI ----------
R, norb, nelec = 1.0, 8, (4, 4)
mol = gto.M(atom=[('H', (0, 0, R * i)) for i in range(8)], basis='sto-3g', unit='Angstrom', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.kernel()
C = mf.mo_coeff
h1, eri = C.T @ mf.get_hcore() @ C, ao2mo.kernel(mol, C)
orbpar = np.einsum('ap,ab,bp->p', C, mf.get_ovlp(), C[::-1])   # inversion parity
assert np.allclose(abs(orbpar), 1, atol=1e-6)
strs = cistring.make_strings(range(norb), 4)
spar = np.array([np.prod([np.sign(orbpar[q]) for q in range(norb) if (int(s) >> q) & 1]) for s in strs])
dpar = np.outer(spar, spar).ravel()
addr, h0 = fci.direct_spin1.pspace(h1, eri, norb, nelec, np=dpar.size)
sel, oth = np.where(dpar[addr] > 0)[0], np.where(dpar[addr] < 0)[0]
sel = sel[np.argsort(addr[sel])]
assert abs(h0[np.ix_(sel, oth)]).max() < 1e-6
H = h0[np.ix_(sel, sel)]; del h0
n = len(sel)
H[np.diag_indices(n)] += mol.energy_nuc()
diag = H.diagonal().copy()
assert addr[sel][0] == 0 and abs(diag[0] - mf.e_tot) < 1e-8
ev, evec = eigsh(H, k=2, which='SA', v0=rng.standard_normal(n))
o = np.argsort(ev); E0, E1, v0 = ev[o[0]], ev[o[1]], evec[:, o[0]]
assert abs(E0 - fci.FCI(mf).kernel()[0]) < 1e-7
print(f"H8 chain: spacing {R:.2f} angstrom, STO-3G, {dpar.size} determinants, gerade block {n}")
print(f"E_RHF = {mf.e_tot*HA:.5f} eV")
print(f"E0 (full CI) = {E0*HA:.5f} eV = {E0:.6f} hartree")
print(f"E1 - E0 in block = {(E1-E0)*HA:.4f} eV")
mask = np.zeros(n, bool); mask[0] = True
psi = np.zeros(n); psi[0] = 1.0
E = diag[0]
pts = []
for k, eps in enumerate((0.02, 0.01, 0.005, 0.0025, 0.00125, 0.000625), 1):
    while True:
        ext = np.where(~mask)[0]
        new = ext[abs((H @ psi)[ext] / (E - diag[ext])) > eps]
        if new.size == 0:
            break
        mask[new] = True
        idx = np.where(mask)[0]
        sub = H[np.ix_(idx, idx)]
        if idx.size < 300:
            es, vs = eigh(sub, subset_by_index=[0, 0])
        else:
            es, vs = eigsh(sub, k=1, which='SA', v0=psi[idx])
        E = es[0]; psi = np.zeros(n); psi[idx] = vs[:, 0]
    e, x = energy_variance(H, psi)
    rext = (H @ psi)[~mask]
    assert abs(rext @ rext / x - 1) < 1e-8                  # residual is external
    ept2 = (rext**2 / (e - diag[~mask])).sum()
    w, m1, m2 = error_moments(H, psi, v0, E0)
    d = e - E0
    assert abs(d / (w * m1) - 1) < 1e-6 and abs(x / (d * (m2 / m1 - d)) - 1) < 1e-6
    assert e < E1 and m2 / m1 >= m1 >= E1 - E0 and d <= x / (E1 - e)
    pts.append((e, x, d, m2 / m1, w * m1))
    print(f"pt{k}: eps={eps:g}, {mask.sum()} dets, E={e*HA:.5f} eV, var={x*HA**2:.5f} eV^2, dE={d*HA:.5f} eV")
    print(f"  w={w:.3e}, mu1={m1*HA:.2f} eV, omega={m2/m1*HA:.2f} eV, var/dE={x/d*HA:.2f} eV")
    print(f"  E_PT2={ept2*HA:.5f} eV, D={-x/ept2*HA:.2f} eV, Temple bound={x/(E1-e)*HA:.5f} eV")
full = np.zeros(dpar.size); full[addr[sel]] = psi          # variance in the whole space
h2 = fci.direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)
Hf = np.asarray(fci.direct_spin1.contract_2e(h2, full.reshape(len(strs), -1), norb, nelec)).ravel()
rf = Hf - (full @ Hf) * full
assert abs(rf @ rf / pts[-1][1] - 1) < 1e-6
for k in range(len(pts) - 1):
    (ea, xa, da, oa, ma), (eb, xb, db, ob, mb) = pts[k], pts[k + 1]
    err = chord(ea, xa, eb, xb) - E0
    pred = ma * mb * ((ob - mb) - (oa - ma)) / (xb - xa)
    assert abs(err - pred) < 1e-9
    print(f"pts {k+1},{k+2}: chord error={err*HA:+.5f} eV, parabola error={(parabola_root(ea,xa,eb,xb)-E0)*HA:+.5f} eV")
assert abs(err) < pts[-1][2]
sl, ic = np.polyfit([q[1] for q in pts[-3:]], [q[0] for q in pts[-3:]], 1)
print(f"chord pts 5,6: E_x = {(E0+err)*HA:.5f} eV = {E0+err:.6f} hartree")
print(f"linear fit pts 4-6: slope = {sl/HA:.5f} 1/eV, 1/slope = {HA/sl:.2f} eV")
print(f"linear fit pts 4-6: E_x = {ic*HA:.5f} eV = {ic:.6f} hartree, error = {(ic-E0)*HA:+.5f} eV")
print(f"|chord error| / dE of pt6 = {abs(err)/pts[-1][2]:.3f}")
print("verified")
```

It prints:

```
MODEL: levels 0..11 eV, chi0 amplitudes ~ 1/n, chi1 = |11>
mu1 = 1.9383 eV, mu2 = 7.0602 eV^2, omega = 3.6425 eV
slope at theta=0.001: 0.27453 1/eV; 1/omega = 0.27453 1/eV; 1/mu1 = 0.51593 1/eV
target level 5, chi=(|2>+|6>)/sqrt2: slope = -0.20000 1/eV
theta=0.4: dE = 0.29393 eV, var = 0.98426 eV^2
theta=0.2: dE = 0.07650 eV, var = 0.27281 eV^2
chord error, fixed chi = -0.00687 eV
nu1 = 0.8011 eV, nu2 = 8.8126 eV^2
cubic coefficient: formula -0.17252 1/eV^2, numerical -0.17253 1/eV^2
3 copies, theta=0.4: overlap^2 = 0.6106, omega_3 = 4.2304 eV
var/dE: one copy 3.3486 eV, three copies 3.3486 eV
H8 chain: spacing 1.00 angstrom, STO-3G, 4900 determinants, gerade block 2468
E_RHF = -113.59039 eV
E0 (full CI) = -117.21499 eV = -4.307572 hartree
E1 - E0 in block = 7.7926 eV
pt1: eps=0.02, 50 dets, E=-116.32848 eV, var=45.40105 eV^2, dE=0.88652 eV
  w=1.993e-02, mu1=44.47 eV, omega=52.10 eV, var/dE=51.21 eV
  E_PT2=-0.73180 eV, D=62.04 eV, Temple bound=6.57405 eV
pt2: eps=0.01, 97 dets, E=-116.82625 eV, var=22.25222 eV^2, dE=0.38874 eV
  w=8.214e-03, mu1=47.33 eV, omega=57.63 eV, var/dE=57.24 eV
  E_PT2=-0.32072 eV, D=69.38 eV, Temple bound=3.00548 eV
pt3: eps=0.005, 160 dets, E=-117.03662 eV, var=11.99744 eV^2, dE=0.17837 eV
  w=3.281e-03, mu1=54.36 eV, omega=67.44 eV, var/dE=67.26 eV
  E_PT2=-0.14953 eV, D=80.23 eV, Temple bound=1.57566 eV
pt4: eps=0.0025, 251 dets, E=-117.10932 eV, var=7.62701 eV^2, dE=0.10567 eV
  w=1.736e-03, mu1=60.86 eV, omega=72.28 eV, var/dE=72.18 eV
  E_PT2=-0.08820 eV, D=86.48 eV, Temple bound=0.99220 eV
pt5: eps=0.00125, 517 dets, E=-117.17126 eV, var=3.44952 eV^2, dE=0.04374 eV
  w=6.322e-04, mu1=69.18 eV, omega=78.92 eV, var/dE=78.87 eV
  E_PT2=-0.03740 eV, D=92.23 eV, Temple bound=0.44516 eV
pt6: eps=0.000625, 960 dets, E=-117.20414 eV, var=0.97621 eV^2, dE=0.01085 eV
  w=1.333e-04, mu1=81.44 eV, omega=89.95 eV, var/dE=89.94 eV
  E_PT2=-0.00965 eV, D=101.16 eV, Temple bound=0.12545 eV
pts 1,2: chord error=-0.08975 eV, parabola error=-0.08001 eV
pts 2,3: chord error=-0.06775 eV, parabola error=-0.06547 eV
pts 3,4: chord error=-0.02120 eV, parabola error=-0.02078 eV
pts 4,5: chord error=-0.00741 eV, parabola error=-0.00732 eV
pts 5,6: chord error=-0.00212 eV, parabola error=-0.00212 eV
chord pts 5,6: E_x = -117.21712 eV = -4.307650 hartree
linear fit pts 4-6: slope = 0.01432 1/eV, 1/slope = 69.85 eV
linear fit pts 4-6: E_x = -117.21909 eV = -4.307722 hartree, error = -0.00410 eV
|chord error| / dE of pt6 = 0.196
verified
```
